# Beam overfill and the footprint correction in X-ray reflectivity: test program

```python
"""
Footprint correction in X-ray reflectivity.
Result under test: a uniform parallel beam of height h, centred on a flat
sample of length L, overfills it below theta_f = arcsin(h/L); the fraction
of the beam intercepted is f = min(1, L sin(theta)/h), and the reflectivity
is R = (I/I0)/f.  theta is the grazing incidence angle.
Also tested: f for a sample displaced by delta perpendicular to the beam,
f for a Gaussian beam, and the position of the maximum of the raw signal
for a sharp non-absorbing surface with critical angle theta_c.
The tests trace rays and solve the wave-matching equations numerically.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import erf, erfinv

h = 0.1            # beam height, mm
L = 10.0           # sample length, mm
delta = 0.02       # height error of the sample centre, mm
theta_c_deg = 0.25 # critical angle of the model surface, degrees
theta_c = np.radians(theta_c_deg)


# ---------- derived formulas ----------
def fraction_uniform(theta):
    return np.minimum(1.0, L * np.sin(theta) / h)


def fraction_displaced(theta, d):
    s = L * np.sin(theta)
    if s <= h - 2 * abs(d):
        return s / h
    if s >= h + 2 * abs(d):
        return 1.0
    return 0.5 + (s - 2 * abs(d)) / (2 * h)


def fraction_gaussian(theta):
    return erf(np.sqrt(np.log(2)) * L * np.sin(theta) / h)


theta_f = np.arcsin(h / L)


# ---------- independent road: rays and waves ----------
def hit_positions(theta, heights, d=0.0):
    """Position along the surface, from its centre, where each ray lands.
    Solves d*(0,1) + t*(cos,sin) = (0,height) + s*(1,0) for t and s."""
    matrix = np.array([[np.cos(theta), -1.0], [np.sin(theta), 0.0]])
    rhs = np.vstack([np.zeros_like(heights), heights - d])
    return np.linalg.solve(matrix, rhs)[0]


def traced_fraction(theta, d=0.0, gaussian=False, n=200000):
    sigma = h / (2 * np.sqrt(2 * np.log(2)))
    half = 6 * sigma if gaussian else h / 2
    heights = -half + (np.arange(n) + 0.5) * (2 * half / n)
    weight = np.exp(-heights**2 / (2 * sigma**2)) if gaussian else np.ones(n)
    hit = np.abs(hit_positions(theta, heights, d)) <= L / 2
    return weight[hit].sum() / weight.sum()


def wave_reflectivity(theta):
    """Match an s-polarized wave and its slope at a sharp surface."""
    index = np.cos(theta_c)
    k_out = np.sin(theta)
    k_in = np.sqrt(complex(index**2 - np.cos(theta)**2))
    # 1 + r = t ;  k_out (1 - r) = k_in t
    matrix = np.array([[1.0, -1.0], [k_out, k_in]], dtype=complex)
    r, t = np.linalg.solve(matrix, np.array([-1.0, k_out], dtype=complex))
    return abs(r)**2


# Overfill angle: the outermost ray lands exactly on the sample end.
edge = np.array([h / 2])
theta_edge = brentq(lambda a: hit_positions(a, edge)[0] - L / 2,
                    1e-4, 0.5, xtol=1e-14)
assert abs(theta_edge - theta_f) < 1e-10

# Ray counts are uncertain by about one ray in 200000.
angles_deg = [0.1, 0.2, 0.25, 0.4, 0.5, 0.6, 1.0]
for a in np.radians(angles_deg):
    assert abs(traced_fraction(a) - fraction_uniform(a)) < 1.5e-5
    for d in (delta, -delta):
        assert abs(traced_fraction(a, d) - fraction_displaced(a, d)) < 1.5e-5
    # Wider ray spacing in the Gaussian case gives a larger counting error.
    assert abs(traced_fraction(a, gaussian=True)
               - fraction_gaussian(a)) < 5e-5

# Reflectivity: total below theta_c, exp(-4u) above it.
for a_deg in (0.1, 0.2):
    assert abs(wave_reflectivity(np.radians(a_deg)) - 1) < 1e-10
for a_deg in (0.3, 0.4, 0.6, 1.0):
    a = np.radians(a_deg)
    u = np.arccosh(np.sin(a) / np.sin(theta_c))
    assert abs(wave_reflectivity(a) / np.exp(-4 * u) - 1) < 1e-8

# Raw signal from traced rays: maximum at theta_c, and R is recovered.
scan_deg = np.linspace(0.05, 1.0, 191)
scan = np.radians(scan_deg)
true_R = np.array([wave_reflectivity(a) for a in scan])
raw = np.array([traced_fraction(a, n=20000) for a in scan]) * true_R
peak_deg = scan_deg[np.argmax(raw)]
assert abs(peak_deg - theta_c_deg) < 1e-9
recovered = raw / fraction_uniform(scan)
# One ray in 20000, relative to the smallest fraction of about 0.09.
assert np.max(np.abs(recovered / true_R - 1)) < 1.5e-3

# Displaced sample: angles where clipping starts and where capture is full.
clip_start = np.arcsin((h - 2 * delta) / L)
full_capture = np.arcsin((h + 2 * delta) / L)
assert traced_fraction(full_capture * 1.001, delta) == 1.0
assert traced_fraction(full_capture * 0.99, delta) < 1.0

# Gaussian beam: angle at which 99 percent is intercepted.
theta_99 = np.arcsin(h / L * erfinv(0.99) / np.sqrt(np.log(2)))
assert abs(traced_fraction(theta_99, gaussian=True) - 0.99) < 5e-5

# ---------- printed numbers ----------
print(f"beam height h = {h} mm")
print(f"sample length L = {L} mm")
print(f"ratio h/L = {h / L:.4f}")
print(f"overfill angle theta_f = {np.degrees(theta_f):.4f} deg")
print(f"theta_f = {1e3 * theta_f:.4f} mrad")
print(f"detector angle 2 theta_f = {2 * np.degrees(theta_f):.4f} deg")
print(f"theta_f from edge ray = {np.degrees(theta_edge):.4f} deg")
print(f"small-angle relative error = {1 - (h / L) / theta_f:.2e}")
print("theta(deg) footprint(mm) L sin(theta)(mm) f 1/f")
for a_deg in angles_deg:
    a = np.radians(a_deg)
    f = fraction_uniform(a)
    print(f"{a_deg:.2f} {h / np.sin(a):.2f} {L * np.sin(a):.5f} "
          f"{f:.4f} {1 / f:.4f}")
print(f"model critical angle = {theta_c_deg} deg")
print(f"raw-signal maximum at = {peak_deg:.3f} deg")
print("theta(deg) true R, raw signal f*R")
for a_deg in (0.1, 0.2, 0.25, 0.4, 0.6, 1.0):
    a = np.radians(a_deg)
    R = wave_reflectivity(a)
    print(f"{a_deg:.2f} {R:.4e} {fraction_uniform(a) * R:.4e}")
print(f"height error delta = {delta} mm")
print(f"displaced: clipping starts at {np.degrees(clip_start):.4f} deg")
print(f"displaced: full capture at {np.degrees(full_capture):.4f} deg")
print(f"displaced: f at theta_f = {fraction_displaced(theta_f, delta):.4f}")
print(f"Gaussian FWHM = {h} mm")
print(f"Gaussian: f at theta_f = {fraction_gaussian(theta_f):.4f}")
print(f"Gaussian: f = 0.99 at {np.degrees(theta_99):.4f} deg")
print("success")
```

Output:

```
beam height h = 0.1 mm
sample length L = 10.0 mm
ratio h/L = 0.0100
overfill angle theta_f = 0.5730 deg
theta_f = 10.0002 mrad
detector angle 2 theta_f = 1.1459 deg
theta_f from edge ray = 0.5730 deg
small-angle relative error = 1.67e-05
theta(deg) footprint(mm) L sin(theta)(mm) f 1/f
0.10 57.30 0.01745 0.1745 5.7296
0.20 28.65 0.03491 0.3491 2.8648
0.25 22.92 0.04363 0.4363 2.2918
0.40 14.32 0.06981 0.6981 1.4324
0.50 11.46 0.08727 0.8727 1.1459
0.60 9.55 0.10472 1.0000 1.0000
1.00 5.73 0.17452 1.0000 1.0000
model critical angle = 0.25 deg
raw-signal maximum at = 0.250 deg
theta(deg) true R, raw signal f*R
0.10 1.0000e+00 1.7453e-01
0.20 1.0000e+00 3.4907e-01
0.25 1.0000e+00 4.3633e-01
0.40 1.5179e-02 1.0597e-02
0.60 2.2694e-03 2.2694e-03
1.00 2.6033e-04 2.6033e-04
height error delta = 0.02 mm
displaced: clipping starts at 0.3438 deg
displaced: full capture at 0.8022 deg
displaced: f at theta_f = 0.8000
Gaussian FWHM = 0.1 mm
Gaussian: f at theta_f = 0.7610
Gaussian: f = 0.99 at 1.2536 deg
success
```
